# A Constant in the Exchange Kernel and Time-Dependent Hartree-Fock Excitations, part 2

Treatments of the Coulomb divergence in a periodic cell can give exchange kernels that differ by a constant. The problem asks what such a constant does to orbital levels and excitation energies in Hartree-Fock theory.

There are $N$ electrons in a closed shell. The orbitals $\varphi_p$ are real and orthonormal, with levels $\varepsilon_p$; $i,j$ are occupied and $a,b$ empty. $P$ is the density matrix of one spin and $F[P]$ the Fock operator. With the Hartree kernel $v$,

$$(pq|rs)=\iint\varphi_p(\mathbf r)\varphi_q(\mathbf r)\,v(\mathbf r,\mathbf r')\,\varphi_r(\mathbf r')\varphi_s(\mathbf r')\,d\mathbf r\,d\mathbf r',$$

and a subscript $x$ means that the exchange kernel $v_x$ replaces $v$. $\Delta$ denotes the change caused by $v_x\to v_x+C$, where $C$ is an energy.

**Part (b).** The orbitals are unchanged, and

$$\Delta\varepsilon_i=-C,\qquad \Delta\varepsilon_a=0,\qquad \Delta(\varepsilon_a-\varepsilon_i)=+C .$$

The total energy changes by $-CN/2$.

**Part (c).** The equation of motion is $i\hbar\,dP/dt=[F[P],P]$. Its small oscillations, with amplitudes $X,Y$, give the excitation energies $\hbar\omega$:

$$AX+BY=\hbar\omega X,\qquad BX+AY=-\hbar\omega Y .$$

For singlets,

$$A_{ia,jb}=(\varepsilon_a-\varepsilon_i)\,\delta_{ij}\delta_{ab}+2(ia|jb)-(ij|ab)_x,$$

$$B_{ia,jb}=2(ia|jb)-(ib|ja)_x .$$

For triplets the terms $2(ia|jb)$ drop out. The Tamm-Dancoff approximation sets $B=0$. The term $-(ij|ab)_x$ is the direct electron-hole attraction.

**Part (d).** The constant enters $A$ in two places, the level differences and the attraction, which grows by $C\,\delta_{ij}\delta_{ab}$. The two contributions cancel:

$$\Delta A=0,\qquad \Delta B=0 .$$

The binding energy of an excitation is the orbital gap minus $\hbar\omega$, so it changes by $C$.

**Part (e).** The numerical output also lists a test model: a ring of 8 sites with 4 spinless electrons, site energies alternating between $+2$ and $-2$ eV, and hopping of magnitude 1 eV and phase 0.3 rad. The interaction is $1/(1+d)$ eV, with $d$ the number of steps between two sites along the shorter way, and $C=1$ eV. At fixed $P$ the linearised motion does not depend on $C$. At $k_BT=1$ eV the self-consistent occupations do, and the frequencies move with them.

### (f) Suppose that the constant is included in only one of the two places. How large is the error?

**Solution.** Let the levels be computed with a constant $C_g$ and the attraction with a constant $C_a$. The calculation of part (d) then gives

$$\Delta A=(C_g-C_a)\,\mathbb 1\equiv\delta\,\mathbb 1,\qquad \Delta B=0 .$$

In the Tamm-Dancoff approximation the energies are eigenvalues of $A$, so each one shifts rigidly by $\delta$. In the full theory, consider first a single transition, for which $A$ and $B$ are numbers. Then

$$\hbar\omega=\sqrt{(A+\delta)^2-B^2},\qquad \frac{d(\hbar\omega)}{d\delta}=\frac{A+\delta}{\hbar\omega}\ge 1 .$$

In this model the energy moves by at least the amount $\delta$. The excess is small when $|B|$ is small compared with $A+\delta$. With many transitions the matrices have to be diagonalised, as is done in part (h).

An error of this kind arises when a finite-size correction is applied to the gap while the attraction is still evaluated with the uncorrected kernel, or the reverse. If the correction decreases as $1/L$ with the cell side $L$, the excitation energies inherit a $1/L$ error that a consistent calculation does not have.

### (g) Which constant arises in a cubic periodic cell, and what is left when it has cancelled?

**Solution.** Let the cell have side $L$ and volume $V=L^3$. In this part energies are in units of $e^2/4\pi\varepsilon_0$ divided by a length. The periodic kernel without its zero-wavevector term is

$$\psi(\mathbf r)=\frac{4\pi}{V}\sum_{\mathbf G\ne0}\frac{e^{i\mathbf G\cdot\mathbf r}}{G^2},$$

where $\mathbf G$ runs over the reciprocal lattice vectors. Applying $\nabla^2$ multiplies each term by $-G^2$. The sum over all $\mathbf G$ of $e^{i\mathbf G\cdot\mathbf r}$ is $V$ times a lattice of delta functions, and the missing term $\mathbf G=0$ subtracts 1. Thus

$$\nabla^2\psi=-4\pi\Big[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-\frac1V\Big].$$

Here $\mathbf R$ runs over the lattice points. The kernel is the potential of a lattice of unit charges in a uniform neutralising background.

Near the origin write $\psi=1/r+u$. Since $\nabla^2(1/r)=-4\pi\delta(\mathbf r)$, the smooth part obeys $\nabla^2u=4\pi/V$. Inversion symmetry forbids odd powers in its Taylor series, and cubic symmetry makes the second-order term proportional to $r^2$. With $\nabla^2r^2=6$ this gives

$$\psi(\mathbf r)=\frac1r-\xi+\beta r^2+O\!\left(\frac{r^4}{L^5}\right),\qquad \beta=\frac{4\pi}{6V}=\frac{2\pi}{3L^3}.$$

Lengths scale with $L$ and the kernel is an inverse length, so $\xi=M/L$ with a pure number $M$.

To find $M$, split $1/r$ into $\mathrm{erfc}(\eta r)/r$ and $\mathrm{erf}(\eta r)/r$, with any $\eta>0$. The first part is summed over lattice points. The second is the potential of a Gaussian charge and has the Fourier transform $4\pi e^{-G^2/4\eta^2}/G^2$, which is summed over $\mathbf G\neq0$. The average of the first part over the cell must be removed, because $\psi$ has zero average. It is

$$\frac{4\pi}{V}\int_0^\infty r\,\mathrm{erfc}(\eta r)\,dr=\frac{\pi}{\eta^2V}.$$

At the origin, the term $\mathbf R=0$ minus $1/r$ equals $-\mathrm{erf}(\eta r)/r\to-2\eta/\sqrt\pi$. Hence

$$-\xi=\sum_{\mathbf R\ne0}\frac{\mathrm{erfc}(\eta R)}{R}+\frac{4\pi}{V}\sum_{\mathbf G\ne0}\frac{e^{-G^2/4\eta^2}}{G^2}-\frac{\pi}{\eta^2V}-\frac{2\eta}{\sqrt\pi}.$$

Both sums converge fast, and their evaluation gives $M=2.837297$.

The constant in the exchange kernel is therefore $C=-\xi$. It raises the occupied levels by $\xi$, lowers the gap by $\xi$, and weakens the electron-hole attraction by $\xi$.

In a real supercell the Hartree and nuclear terms contain the same constant. The electrons contribute $-\xi N$ to the potential energy of an electron, and nuclei of total charge $Z$ contribute $+\xi Z$. These cancel in a neutral cell. In a charged cell they shift all levels equally and leave the level differences alone. In the response, a constant in $(ia|jb)$ multiplies $\langle i|a\rangle\langle j|b\rangle=0$. The level differences and the response thus feel the constant through exchange alone.

For a molecule much smaller than the cell, the first surviving correction is $\beta r^2$. It acts as a weak perturbation of strength proportional to $L^{-3}$, and to leading order the excitation energies move in proportion to it, unless the coefficient happens to vanish. For classical charges $q_k$ at $\mathbf r_k$ with zero total charge, its meaning is simple:

$$\frac{\beta}{2}\sum_{k,l}q_kq_l|\mathbf r_k-\mathbf r_l|^2=\beta\sum_lq_l\sum_kq_kr_k^2-\beta\Big|\sum_kq_k\mathbf r_k\Big|^2=-\beta\,|\mathbf p|^2 ,$$

where $\mathbf p$ is the dipole moment. For exact quantum states, and to first order in $\beta$, $|\mathbf p|^2$ is replaced by the mean value of the squared dipole operator, which includes fluctuations. For time-dependent Hartree-Fock energies this is a guide and not an exact formula. An excitation that changes this mean value is sensitive to the term, even if the mean dipole moment itself stays the same.

The expansion needs distances small compared with $L$. It does not describe an electron and a hole spread over a whole crystal, so the $L^{-3}$ law must not be carried over to that case. The cancellation of a pure constant does carry over.

### (h) Apply the results to a LiF molecule in a cell of side 2 nm.

**Solution.** The bond length is set to 0.156 nm and the molecule has 12 electrons. The basis is def2-TZVP with one diffuse $s$ and one diffuse $p$ function added on fluorine. With $e^2/4\pi\varepsilon_0=1.440$ eV nm,

$$\xi=\frac{2.8373\times1.440\ \text{eV nm}}{2\ \text{nm}}=2.043\ \text{eV}.$$

First, the constant $C=-\xi$ is put into exchange alone, and self-consistency is reached anew from the same starting guess.

| Quantity (eV) | $C=0$ | $C=-\xi$ |
|---|---:|---:|
| Highest occupied level | −12.923 | −10.880 |
| Lowest empty level | 0.018 | 0.018 |
| Orbital gap | 12.941 | 10.898 |
| Attraction $(ii\vert aa)_x$ | 4.354 | 2.311 |
| Gap minus attraction | 8.587 | 8.587 |
| Lowest singlet | 8.158 | 8.158 |
| Lowest triplet | 7.983 | 7.983 |

The attraction in the table is that between the two frontier orbitals. It falls by $4.354-2.311=2.043$ eV, as does the gap. Over all singlet, triplet and singlet Tamm-Dancoff energies, the largest change is $7\times10^{-8}$ eV. The total energy rises by $12\xi/2=12.257$ eV, as part (b) requires.

The gap minus the lowest singlet energy is $12.941-8.158=4.783$ eV without the constant and $10.898-8.158=2.740$ eV with it. A binding energy read from the second pair of numbers would be too small by $\xi$, although the excitation energy itself is right.

The response formula was also tested against its definition. For LiF in the minimal STO-3G basis, with $C=-\xi$ in exchange, the equation of motion was linearised numerically. Its positive frequencies agree with the singlet energies from $A$ and $B$ to $1.3\times10^{-7}$ eV.

Next, the constant is removed from one place only.

- With the repaired gap and the unrepaired attraction, $\delta=+\xi$. The lowest singlet rises from 8.1576 to 10.2009 eV, a shift of 2.0433 eV.
- With the repaired attraction and the unrepaired gap, $\delta=-\xi$. It falls to 6.1141 eV, a shift of $-2.0435$ eV.

In the Tamm-Dancoff approximation the shifts are $\pm2.0428$ eV, equal to $\pm\xi$. The full theory moves slightly further in both directions, as the single-transition model suggests.

Finally, all charges interact through the periodic kernel up to the term $\beta r^2$. Errors are relative to the isolated molecule in the same basis.

| $L$ (nm) | $\xi$ (eV) | Gap error (eV) | Lowest singlet error (meV) |
|---:|---:|---:|---:|
| 2 | 2.043 | −2.009 | −11.4 |
| 3 | 1.362 | −1.352 | −3.4 |
| 4 | 1.021 | −1.017 | −1.4 |

The gap error is close to $-\xi$. Between 2 and 4 nm it decreases with the power 0.98 of $1/L$, while the singlet error decreases with the power 3.01. At 2 nm the excitation error is smaller than the gap error by a factor of well over 100. The truncation of the kernel can be judged at a distance of 0.3 nm along a cell edge. In the 2 nm cell, the full kernel there exceeds $1/r-\xi$ by 35.1 meV, of which the $r^2$ term supplies 33.9 meV.

These comparisons hold the basis fixed, and their digits are finer than the absolute energies deserve. A larger basis, with 67 functions instead of 49, lowers the gap by 0.26 eV but raises the lowest singlet by 0.05 eV and the lowest triplet by 0.05 eV. An excitation energy in this theory is not an upper bound that must fall as the basis grows, so the opposite signs are no contradiction. Adding still more diffuse functions on lithium, for 76 functions in all, gives a gap of 12.67 eV and a lowest singlet of 8.21 eV. The lowest singlet is thus about 8.2 eV at this level of theory, and the gap of the first table is too large by about 0.25 eV. Quantities tied to the lowest empty orbital depend more strongly on the basis. With 67 functions that level lies at $-0.27$ eV instead of $+0.018$ eV, the attraction $(ii|aa)_x$ falls from 4.35 to 3.45 eV, the gap minus this attraction rises from 8.59 to 9.23 eV, and the gap minus the lowest singlet falls from 4.78 to 4.47 eV. The changes caused by the constant, 0 or $\pm\xi$, do not depend on the basis.

**Relation to real LiF.** The chosen bond length is close to that of the free molecule. The calculation leaves out electron correlation beyond Hartree-Fock, vibration and relativity. Their effect on the 8.2 eV was not computed, so this number is no substitute for a measured one. Occupations near 0 and 1 are a safe assumption, because $k_BT$ at room temperature is about 0.026 eV, hundreds of times smaller than the gap. In an actual supercell, however, the periodic kernel and that of an isolated molecule do not differ by a pure constant. For this molecule in a 2 nm cell, the $r^2$ term moves the lowest singlet by about 11 meV in the basis used here, and by about 13 meV in a larger basis with more diffuse functions. Crystalline LiF, whose gap is roughly 14 eV, is a different system. There the constant still cancels when it is used consistently, but the remaining size error has to be found by enlarging the cell or refining the wavevector mesh. The numerical output below gives most of the computed values to more digits; the 13 meV, the empty level and the attraction in the 67-function basis, and the values for 76 functions come from separate calculations.

## Calculated quantities

```
LiF bond length (chosen): 0.156 nm; electrons: 12
Basis functions: 49 (def2-TZVP + diffuse s,p on F)
Madelung number xi*L (atomic units): 2.837297
Cell side: 2.0 nm; xi = 2.0428 eV; C = -xi
Constant in exchange only: value for C=0 | value for C=-xi
  highest occupied level: -12.9230 | -10.8802 eV
  lowest empty level: 0.0178 | 0.0178 eV
  orbital gap: 12.9408 | 10.8980 eV
  direct attraction (ii|aa)_x: 4.3539 | 2.3111 eV
  gap minus attraction: 8.5869 | 8.5869 eV
  lowest singlet TDHF: 8.1576 | 8.1576 eV
  lowest triplet TDHF: 7.9831 | 7.9831 eV
  lowest singlet Tamm-Dancoff: 8.1627 | 8.1627 eV
  total energy change: 12.2568 eV; xi*N/2 = 12.2568 eV
  largest change of any excitation: 7.4e-08 eV
Constant repaired in one place only, lowest singlet:
  gap repaired, attraction not: TDHF 10.2009, Tamm-Dancoff 10.2055 eV
  attraction repaired, gap not: TDHF 6.1141, Tamm-Dancoff 6.1199 eV
All charges with periodic kernel to r^2, errors against isolated molecule:
  L=2 nm: xi 2.0428 eV, gap error -2.0088 eV, singlet error -11.427 meV
  L=3 nm: xi 1.3619 eV, gap error -1.3518 eV, singlet error -3.373 meV
  L=4 nm: xi 1.0214 eV, gap error -1.0172 eV, singlet error -1.422 meV
  decay power from 2 to 4 nm: gap 0.982, singlet 3.007
Kernel beyond 1/r - xi at r=0.3 nm along a cell edge, L=2 nm:
  Ewald 35.07 meV, r^2 term 33.93 meV
Larger basis (67 functions), shifts:
  gap -0.2570 eV, singlet 0.0532 eV, triplet 0.0469 eV
Minimal basis, A/B formula against equation of motion: 1.3e-07 eV
Ring: 8 sites, 4 electrons, hopping 1.0 eV, stagger +-2.0 eV
  interaction 1.0/(1+d) eV, hopping phase 0.3 rad, C = 1.0 eV
  zero temperature, change of linearised motion: 1.3e-12 eV
  kT = 1.0 eV, change at fixed density matrix: 8.9e-16 eV
  electrons in upper half of levels: C=0 0.2639, C=1 eV 0.1697
  highest frequency, reoccupied: C=0 5.7625 eV, C=1 eV 5.7760 eV
```
